# Local force balance from Noether invariance

An equilibrium fluid with pair interactions obeys, at every point,

$$-k_BT\,\nabla\rho(\mathbf r)-\rho(\mathbf r)\nabla V(\mathbf r)+\mathbf F_{\rm int}(\mathbf r)=0,\qquad \mathbf F_{\rm int}(\mathbf r)=-\int\rho_2(\mathbf r,\mathbf r')\,\nabla\phi(|\mathbf r-\mathbf r'|)\,d\mathbf r' .$$

This is the first Yvon–Born–Green (YBG) equation. The problems below derive it from an invariance of the grand potential, connect it to density functional theory, and apply it to a Lennard-Jones model of methane between graphite walls.

**Conventions.** The particles are classical, with mass $m$ and Hamiltonian

$$H=\sum_i\frac{\mathbf p_i^2}{2m}+U+\sum_iV(\mathbf r_i),\qquad U=\sum_{i<j}\phi(|\mathbf r_i-\mathbf r_j|).$$

The grand potential is $\Omega=-k_BT\ln\Xi$, with

$$\Xi=\sum_N\frac{e^{\beta\mu N}}{h^{3N}N!}\int d\mathbf r^N d\mathbf p^N\,e^{-\beta H},\qquad \beta=\frac1{k_BT}.$$

Angle brackets are grand-canonical averages. The densities are $\rho(\mathbf r)=\langle\sum_i\delta(\mathbf r-\mathbf r_i)\rangle$ and $\rho_2(\mathbf r,\mathbf r')=\langle\sum_{i\ne j}\delta(\mathbf r-\mathbf r_i)\delta(\mathbf r'-\mathbf r_j)\rangle$. The gradient $\nabla$ acts on $\mathbf r$, and repeated Cartesian indices $a,b$ are summed. We assume that $V$ and $\phi$ are differentiable where particles can be, that $\rho$ is differentiable, and that the averages below exist and may be differentiated under the integral.

## Problem 1: Complete the displacement to a canonical map

Let $\boldsymbol\epsilon(\mathbf r)$ be a smooth vector field that vanishes outside a bounded region inside the container. Positions are displaced as $\tilde{\mathbf r}_i=\mathbf r_i+\lambda\boldsymbol\epsilon(\mathbf r_i)$. Find the momenta that make the map canonical, and show that it preserves phase-space volume.

### Solution

Take the generating function $G=\sum_i\tilde{\mathbf p}_i\cdot[\mathbf r_i+\lambda\boldsymbol\epsilon(\mathbf r_i)]$. Its derivative with respect to $\tilde{\mathbf p}_i$ gives the required $\tilde{\mathbf r}_i$. Its derivative with respect to $\mathbf r_i$ gives the old momentum:

$$p_{i,a}=\tilde p_{i,a}+\lambda\,(\partial_a\epsilon_b)\,\tilde p_{i,b}.$$

With the matrix $A_{ab}=\partial_a\epsilon_b(\mathbf r_i)$ this inverts to

$$\tilde{\mathbf p}_i=(1+\lambda A)^{-1}\mathbf p_i,\qquad \tilde p_{i,a}=p_{i,a}-\lambda(\partial_a\epsilon_b)p_{i,b}+O(\lambda^2).$$

For small enough $|\lambda|$ the matrix is invertible and the displacement maps the container one-to-one onto itself.

The new positions do not depend on the momenta, so the Jacobian matrix is block triangular. Its determinant for one particle is $\det(1+\lambda A^{T})\,\det(1+\lambda A)^{-1}=1$. The phase-space volume is preserved.

## Problem 2: Turn invariance into an identity

Show that $\Omega$ does not change under the map, and write out the first-order consequence.

### Solution

Rename the integration variables in $\Xi$ as $\tilde{\mathbf r}_i,\tilde{\mathbf p}_i$, then express them through $\mathbf r_i,\mathbf p_i$. The Jacobian is one and the integration domain is unchanged, so

$$\Xi=\sum_N\frac{e^{\beta\mu N}}{h^{3N}N!}\int d\mathbf r^Nd\mathbf p^N\,e^{-\beta H(\tilde{\mathbf r}^N,\tilde{\mathbf p}^N)} .$$

The left side contains no $\lambda$. Differentiating at $\lambda=0$ gives $\langle dH/d\lambda\rangle=0$. With the map from Problem 1,

$$\left.\frac{dH}{d\lambda}\right|_0=\sum_i\left[-\frac{p_{i,a}p_{i,b}}{m}\,\partial_a\epsilon_b(\mathbf r_i)+\boldsymbol\epsilon(\mathbf r_i)\cdot\nabla_i U+\boldsymbol\epsilon(\mathbf r_i)\cdot\nabla_iV(\mathbf r_i)\right].$$

The average of this sum vanishes for every admissible field $\boldsymbol\epsilon$. This is the Noether identity for the displacement.

## Problem 3: Extract the local force balance

Evaluate the three averages and remove the arbitrary field.

### Solution

**Kinetic term.** The momenta have a Maxwell distribution independent of the positions, so $\langle p_{i,a}p_{i,b}\rangle=mk_BT\,\delta_{ab}$. The term becomes

$$-k_BT\int\rho\,\nabla\cdot\boldsymbol\epsilon\,d\mathbf r=k_BT\int\boldsymbol\epsilon\cdot\nabla\rho\,d\mathbf r .$$

The boundary term is zero because $\boldsymbol\epsilon$ vanishes there.

**Pair term.** Since $\nabla_iU=\sum_{j\ne i}\nabla_i\phi(|\mathbf r_i-\mathbf r_j|)$, the definition of $\rho_2$ gives

$$\Big\langle\sum_i\boldsymbol\epsilon(\mathbf r_i)\cdot\nabla_iU\Big\rangle=\int d\mathbf r\,\boldsymbol\epsilon(\mathbf r)\cdot\int d\mathbf r'\rho_2(\mathbf r,\mathbf r')\nabla\phi(|\mathbf r-\mathbf r'|)=-\int\boldsymbol\epsilon\cdot\mathbf F_{\rm int}\,d\mathbf r .$$

**External term.** This one is $\int\boldsymbol\epsilon\cdot\rho\nabla V\,d\mathbf r$.

The sum reads

$$\int\boldsymbol\epsilon(\mathbf r)\cdot\left[k_BT\nabla\rho+\rho\nabla V-\mathbf F_{\rm int}\right]d\mathbf r=0 .$$

For a continuous bracket, the freedom to choose $\boldsymbol\epsilon$ forces the bracket to vanish at each interior point. Multiplication by $-1$ gives the force balance stated at the top.

## Problem 4: Connect the force to the direct correlation function

Let $F_{\rm exc}[\rho]$ be the excess free-energy functional and $c_1(\mathbf r)=-\beta\,\delta F_{\rm exc}/\delta\rho(\mathbf r)$. Express $\mathbf F_{\rm int}$ through $c_1$, and find the curls of $\mathbf F_{\rm int}/\rho$ and $\mathbf F_{\rm int}$.

### Solution

The equilibrium density makes the grand potential functional stationary. With the thermal wavelength $\Lambda$, the Euler–Lagrange equation is

$$\ln[\Lambda^3\rho(\mathbf r)]+\beta V(\mathbf r)-\beta\mu-c_1(\mathbf r)=0 .$$

Its gradient, multiplied by $k_BT\rho$, is $k_BT\nabla\rho+\rho\nabla V=k_BT\rho\nabla c_1$. By Problem 3 the left side equals $\mathbf F_{\rm int}$. Therefore

$$\mathbf F_{\rm int}=k_BT\,\rho\,\nabla c_1 .$$

Where $\rho>0$ and $c_1$ is twice continuously differentiable, the force per particle $\mathbf F_{\rm int}/\rho=k_BT\nabla c_1$ is a gradient, so its curl is zero. The force density itself has

$$\nabla\times\mathbf F_{\rm int}=k_BT\,\nabla\rho\times\nabla c_1 ,$$

which vanishes where the two gradients are parallel.

## Problem 5: Find the force at low activity

Let $\zeta=e^{\beta\mu}/\Lambda^3$ be the activity and $\rho_0=\zeta e^{-\beta V}$. Expand $\rho$ and $\rho_2$ to order $\zeta^2$, and verify the force balance at that order.

### Solution

Integrating out the momenta leaves $\Xi=1+\zeta\int e^{-\beta V}d\mathbf r+O(\zeta^2)$. The states with one and two particles give

$$\rho(\mathbf r)=\frac{\zeta e^{-\beta V(\mathbf r)}+\zeta^2\int e^{-\beta[V(\mathbf r)+V(\mathbf r')+\phi]}d\mathbf r'+O(\zeta^3)}{\Xi}=\rho_0(\mathbf r)\,[1+C(\mathbf r)]+O(\zeta^3),$$

$$C(\mathbf r)=\int\rho_0(\mathbf r')f(|\mathbf r-\mathbf r'|)\,d\mathbf r',\qquad f=e^{-\beta\phi}-1 .$$

The pair density is $\rho_2=\rho_0(\mathbf r)\rho_0(\mathbf r')e^{-\beta\phi}+O(\zeta^3)$. Since $\nabla f=-\beta e^{-\beta\phi}\nabla\phi$, the definition of the force yields

$$\mathbf F_{\rm int}=-\rho_0(\mathbf r)\int\rho_0(\mathbf r')e^{-\beta\phi}\nabla\phi\,d\mathbf r'=k_BT\rho_0\nabla C+O(\zeta^3).$$

On the other side of the balance, $\nabla\rho_0=-\beta\rho_0\nabla V$ gives

$$k_BT\nabla[\rho_0(1+C)]+\rho_0(1+C)\nabla V=k_BT\rho_0\nabla C .$$

The two sides agree. Comparison with Problem 4 gives $\nabla c_1=\nabla C$ to first order in $\zeta$.

## Problem 6: Reduce the force to one integral in a slit

The walls are parallel to the $xy$ plane and $V$ depends on $z$ alone. Find the pair force per particle to first order in $\zeta$.

### Solution

Put $s=z-z'$ and let $r$ be the distance between the two particles. The $z$ component of $\nabla\phi$ is $\phi'(r)\,s/r$. At fixed $s$, the lateral area element is $2\pi r\,dr$ with $r\ge|s|$. Hence

$$\frac{F_{{\rm int},z}}{\rho}=-2\pi\int dz'\,\rho_0(z')\,s\int_{|s|}^{\infty}\phi'(r)e^{-\beta\phi(r)}dr .$$

For $\phi(\infty)=0$ the inner integral is $k_BT\,f(|s|)$. The result is

$$\frac{F_{{\rm int},z}}{\rho}=k_BT\,C'(z),\qquad C'(z)=-2\pi\int\rho_0(z')\,(z-z')\,f(|z-z'|)\,dz' .$$

The lateral components vanish by symmetry.

## Problem 7: Apply the balance to methane between graphite walls

Methane is modelled as Lennard-Jones spheres, $\phi(r)=4\varepsilon[(\sigma/r)^{12}-(\sigma/r)^6]$, with assumed parameters $\varepsilon/k_B=$ 150 K and $\sigma=$ 0.37 nm. A sphere and a carbon atom interact by the same form with assumed $\varepsilon_w/k_B=$ 65 K and $\sigma_w=$ 0.35 nm.

Each wall consists of three graphite layers, with the carbon of each layer spread evenly over its plane. The innermost planes lie at $z=\pm L/2$ with $L=$ 1.2 nm. The temperature is 300 K and the activity is $\zeta=$ 0.01 nm$^{-3}$. Find the pair force at the maximum of $\rho_0$ on the side $z>0$, and the displacement of this maximum to first order in $\zeta$.

### Solution

**Wall geometry.** The compiled lattice constants are $a=$ 2.461 Å (Wikipedia) and $c=$ 6.7076 Å (Lebedeva 2016). A layer has two atoms per cell of area $\sqrt3a^2/2$, so its areal density is $n=4/(\sqrt3a^2)=$ 38.1 nm$^{-2}$. AB stacking places two layers in the length $c$, so the layer spacing is $d=c/2=$ 0.335 nm.

**Wall potential.** Integrating the carbon interaction over one plane at distance $x$ gives

$$v_1(x)=2\pi n\varepsilon_w\sigma_w^2\left[\frac25\left(\frac{\sigma_w}{x}\right)^{10}-\left(\frac{\sigma_w}{x}\right)^4\right].$$

Summing both walls,

$$V(z)=\sum_{k=0}^{2}\left[v_1\!\left(\tfrac L2+z+kd\right)+v_1\!\left(\tfrac L2-z+kd\right)\right].$$

**Position of the maximum.** The condition $V'(z_m)=0$ with $V''(z_m)>0$ gives $z_m=$ 0.251 nm, where $\rho_0(z_m)=$ 0.977 nm$^{-3}$.

**Pair force.** The integral of Problem 6 gives $C'(z_m)=$ −0.0562 nm$^{-1}$. The force per particle is

$$\frac{F_{{\rm int},z}(z_m)}{\rho(z_m)}=k_BT\,C'(z_m),$$

which equals −1.45 meV/nm. The negative sign means that it points towards the mid-plane.

The wall force is zero at $z_m$. The force balance then reduces to $k_BT\rho'/\rho=F_{{\rm int},z}/\rho$, so the pair force alone fixes the logarithmic slope of the density there: $\rho'/\rho=C'(z_m)$ to first order in $\zeta$.

**Displacement.** At the maximum of the full density $\rho'=0$, and the balance becomes $-V'(z)+k_BT\,C'(z)=0$. Setting $z=z_m+\Delta$ and keeping first order in $\zeta$,

$$\Delta=\frac{k_BT\,C'(z_m)}{V''(z_m)} .$$

This is −4.30 × 10⁻⁴ Å. The pair force moves the density maximum towards the mid-plane until the wall force balances it. These values belong to the stated model at first order in the activity.